# Why zigzag and armchair folds of MoS2 stack differently: verification in Python

```python
"""
Result under test: folding a MoS2 monolayer reflects it in the crease line.
With phi the angle from a zigzag row to the crease, the orientation measure
T = mean((bx + i by)^3) over unit in-plane projections of the Mo-to-S bonds obeys T_folded/T = -exp(6 i phi):
zigzag creases reverse the triangle (2H orientation), armchair creases keep it
(3R orientation). True 3R registry also needs a glide a/(2 sqrt 3) along the crease.
Symbols: a lattice constant, tau Mo-to-S in-plane distance, h height of S planes,
gap layer spacing, D bending stiffness, G two-dimensional shear modulus,
Gamma adhesion energy per area, L arc length of the loop, W flap width,
E1 amplitude of the stacking energy. Lengths in nm, energies in eV.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize
from scipy.spatial import cKDTree

# Rough typical values for MoS2
a, h, gap = 0.316, 0.156, 0.615
D = 10.0
G_Nm, Gamma_Jm2 = 50.0, 0.30
corrugation_cell = 0.060
W, temperature = 50.0, 300.0
to_eV_nm2 = 1e-18 / const.e
G, Gamma = G_Nm * to_eV_nm2, Gamma_Jm2 * to_eV_nm2
cell_area = np.sqrt(3) * a**2 / 2
E1 = corrugation_cell / cell_area / 4.5
tau = a / np.sqrt(3)
glide = a / (2 * np.sqrt(3))
lattice = np.array([[a, 0.0], [a / 2, np.sqrt(3) * a / 2]])

# ---- Shape of the loop: tangent angle theta(s), s from 0 to 1 ----
nodes, weights = np.polynomial.legendre.leggauss(80)
s_nodes, weights = (nodes + 1) / 2, weights / 2
n_shape = 7


def shape_functions(s):
    s = np.asarray(s, float)
    u = 1 - 2 * s
    f = np.array([s * (1 - s) * u**(2 * k + 1) for k in range(n_shape)])
    df = np.array([u**(2 * k + 2) - 2 * (2 * k + 1) * s * (1 - s) * u**(2 * k)
                   for k in range(n_shape)])
    return f, df


F, dF = shape_functions(s_nodes)


def loop_energy(q):
    length, c = 10 * q[0], 10 * q[1:]
    slope = np.pi + c @ dF
    bend = weights @ slope**2
    value = D * bend / (2 * length) + Gamma * length / 2
    grad_length = -D * bend / (2 * length**2) + Gamma / 2
    grad_c = D / length * (dF @ (weights * slope))
    return value, 10 * np.concatenate(([grad_length], grad_c))


def gap_error(q):
    theta = np.pi * s_nodes + 10 * q[1:] @ F
    return 10 * q[0] * (weights @ np.sin(theta)) - gap


def gap_gradient(q):
    theta = np.pi * s_nodes + 10 * q[1:] @ F
    return 10 * np.concatenate(([weights @ np.sin(theta)],
                                10 * q[0] * (F @ (weights * np.cos(theta)))))


start = np.zeros(n_shape + 1)
start[0], start[1] = 1.4, -1.2
loop = minimize(loop_energy, start, jac=True, method="SLSQP",
                constraints={"type": "eq", "fun": gap_error, "jac": gap_gradient},
                options={"ftol": 1e-13, "maxiter": 1000})
L, coeff = 10 * loop.x[0], 10 * loop.x[1:]
theta_nodes = np.pi * s_nodes + coeff @ F
x_end = L * (weights @ np.cos(theta_nodes))
z_end = L * (weights @ np.sin(theta_nodes))
theta_end = np.pi + coeff @ shape_functions(1.0)[0]
contact_curvature = abs(np.pi + coeff @ shape_functions(0.0)[1]) / L
fine = np.linspace(0, 1, 2001)
max_curvature = np.max(np.abs(np.pi + coeff @ shape_functions(fine)[1])) / L
assert abs(z_end - gap) < 1e-6
# The energy minimum must satisfy the local peeling condition at the contact
assert abs(contact_curvature / np.sqrt(Gamma / D) - 1) < 0.01


# ---- Explicit folding of atoms lying beyond the loop ----
def fold(points, phi, crease):
    along = np.array([np.cos(phi), np.sin(phi)])
    across = np.array([-np.sin(phi), np.cos(phi)])
    v = points[:, :2] @ along
    p = points[:, :2] @ across - crease
    w = points[:, 2]
    assert np.all(p > L)
    c, s = np.cos(theta_end), np.sin(theta_end)
    new_p = crease + x_end + (p - L) * c - w * s
    new_z = z_end + (p - L) * s + w * c
    return np.column_stack((np.outer(v, along) + np.outer(new_p, across), new_z))


mos2 = [(0, (0, 0, 0)), (1, (0, tau, h)), (1, (0, tau, -h))]
janus = [(0, (0, 0, 0)), (1, (0, tau, h)), (2, (0, tau, -h))]
same_atoms = [(0, (0, 0, 0)), (0, (0, tau, 0))]
crease0 = -(L + 3.0)


def patch(basis, radius=2.0):
    labels, points = [], []
    for i in range(-12, 13):
        for j in range(-12, 13):
            origin = np.append(i * lattice[0] + j * lattice[1], 0.0)
            for label, position in basis:
                r = origin + np.array(position)
                if np.hypot(r[0], r[1]) < radius:
                    labels.append(label)
                    points.append(r)
    return np.array(labels), np.array(points)


def superposes(basis, phi, half_turn=False):
    """Can the folded flap be laid on the flat crystal by translation alone?"""
    labels, points = patch(basis)
    centre = np.argmin(np.linalg.norm(points, axis=1))
    keep = np.linalg.norm(points[:, :2], axis=1) < 1.0
    moved = fold(points, phi, crease0)
    if half_turn:
        moved = moved * np.array([-1, -1, 1])
    tree = cKDTree(points)
    for _, target in basis:
        trial = moved[keep] + np.array(target) - moved[centre]
        distance, index = tree.query(trial)
        if distance.max() < 1e-6 and np.all(labels[index] == labels[keep]):
            return True
    return False


zigzag, armchair = 0.0, np.pi / 2
parallel_zz, parallel_ac = superposes(mos2, zigzag), superposes(mos2, armchair)
anti_zz = superposes(mos2, zigzag, True)
anti_ac = superposes(mos2, armchair, True)
assert (parallel_zz, anti_zz) == (False, True)
assert (parallel_ac, anti_ac) == (True, False)
# Causes: distinct sublattices, and the horizontal mirror plane
same_zz, same_ac = superposes(same_atoms, zigzag), superposes(same_atoms, armchair)
janus_ac = superposes(janus, armchair)
assert same_zz and same_ac and not janus_ac


def unit_bonds(points, labels, centre):
    b = points[labels == 1][:, :2] - points[centre][:2]
    b = b[np.linalg.norm(b, axis=1) < 1.2 * tau]
    assert len(b) == 6
    return b / np.linalg.norm(b, axis=1)[:, None]


labels, points = patch(mos2)
centre = np.argmin(np.linalg.norm(points, axis=1))
flat_bonds = unit_bonds(points, labels, centre)


def orientation(b):
    return np.mean((b[:, 0] + 1j * b[:, 1])**3)


def third_rank(b):
    return np.einsum("ni,nj,nk->ijk", b, b, b)


def folded_ratio(phi):
    b = unit_bonds(fold(points, phi, crease0), labels, centre)
    total = third_rank(flat_bonds) + third_rank(b)
    response = np.sum(total**2) / np.sum(third_rank(flat_bonds)**2)
    return orientation(b) / orientation(flat_bonds), response


reversed_at, kept_at, table = [], [], []
for degrees in range(0, 180, 5):
    phi = np.radians(degrees)
    ratio, response = folded_ratio(phi)
    assert abs(ratio + np.exp(6j * phi)) < 1e-8
    assert abs(response - 4 * np.sin(3 * phi)**2) < 1e-8
    if abs(ratio + 1) < 1e-6:
        reversed_at.append(degrees)
    if abs(ratio - 1) < 1e-6:
        kept_at.append(degrees)
    if degrees in (0, 10, 15, 20, 30):
        table.append((degrees, ratio, response))
assert reversed_at == [0, 60, 120] and kept_at == [30, 90, 150]


# ---- Registry reached when the crease position is scanned ----
def lattice_distance(r):
    fraction = np.linalg.solve(lattice.T, r)
    fraction = fraction - np.round(fraction)
    return min(np.linalg.norm((fraction + np.array([i, j])) @ lattice)
               for i in (-1, 0, 1) for j in (-1, 0, 1))


tau_vec = np.array([0.0, tau])
pair = np.array([[0.0, 0.0, 0.0], [0.0, tau, h]])


def registry(phi, shift, slide=0.0):
    f = fold(pair, phi, crease0 + shift)[:, :2]
    f = f + slide * np.array([np.cos(phi), np.sin(phi)])
    return lattice_distance(f[0] - tau_vec), lattice_distance(f[1])


shifts = np.linspace(0, np.sqrt(3) * a / 2, 2001)
scan_zz = np.array([registry(zigzag, c) for c in shifts])
scan_ac = np.array([registry(armchair, c) for c in shifts])
miss_2H = scan_zz.max(axis=1).min()
miss_3R = scan_ac.min()
assert miss_2H < 3e-4          # limited by the spacing of the scan
assert abs(miss_3R - glide) < 1e-5
best = shifts[np.argmin(scan_ac[:, 0])]
plus, minus = registry(armchair, best, glide), registry(armchair, best, -glide)
after_glide = min(max(plus[0], minus[1]), max(plus[1], minus[0]))
assert after_glide < 3e-4      # opposite glides give the two 3R registries


# ---- Stacking energy of parallel layers and cost of the glide ----
k = 2 * np.pi / (np.sqrt(3) * a)


def stacking(x, y):
    return E1 * (np.cos(2 * k * y) + 2 * np.cos(2 * np.pi * x / a) * np.cos(k * y))


line = np.linspace(0, a, 2001)
assert abs(line[np.argmin(stacking(line, 0.0))] - a / 2) < 1e-3
X, Y = np.meshgrid(np.linspace(0, a, 401), np.linspace(0, np.sqrt(3) * a, 601))
lowest = stacking(X, Y).min()
assert abs(stacking(0.0, tau) - lowest) < 1e-4 * E1
assert abs(stacking(a / 2, glide) - lowest) < 1e-4 * E1
saddle_excess = stacking(a / 2, 0.0) - stacking(a / 2, glide)
top_excess = stacking(0.0, 0.0) - stacking(a / 2, glide)

W_threshold = G / (2 * L * E1 * k**2)
y_grid = np.linspace(0, 1.5 * glide, 20001)


def best_glide(width):
    energy = width * stacking(a / 2, y_grid) + G * y_grid**2 / (2 * L)
    return y_grid[np.argmin(energy)]


below, above = best_glide(0.95 * W_threshold), best_glide(1.05 * W_threshold)
assert below < 1e-4 and above > 0.1 * glide


# The flap ends pull towards alignment; worst case is alignment at x = 0
def fold_energy(r):
    return (W * stacking(r[0], r[1]) + G * r[1]**2 / (2 * L)
            + Gamma * abs(r[0]) / 2)


relaxed = minimize(fold_energy, [0.5 * a, 0.8 * glide], method="Nelder-Mead",
                   options={"xatol": 1e-10, "fatol": 1e-12, "maxiter": 4000})
x_misfit = abs(relaxed.x[0] - a / 2)
y_misfit = abs(relaxed.x[1] - glide)
assert max(x_misfit, y_misfit) < 0.02 * glide
assert fold_energy(relaxed.x) < fold_energy([0.0, 0.0])
shear_cost = G * glide**2 / (2 * L)
shear_strain = glide / L

# ---- Crease misaligned by one degree from armchair ----
error = np.radians(1.0)
twist = np.angle(folded_ratio(armchair + error)[0]) / 3
assert abs(twist - 2 * error) < 1e-8
reciprocal = 2 * np.pi * np.linalg.inv(lattice).T
turn = np.array([[np.cos(twist), -np.sin(twist)], [np.sin(twist), np.cos(twist)]])
difference = reciprocal[0] - turn @ reciprocal[0]
moire = 4 * np.pi / (np.sqrt(3) * np.linalg.norm(difference))
assert abs(moire - a / (2 * np.sin(error))) < 1e-6

kT = const.k * temperature / const.e
print(f"Lattice constant a: {a:.3f} nm; Mo-S in-plane distance: {tau:.4f} nm")
print(f"S plane height: {h:.3f} nm; layer gap: {gap:.3f} nm")
print(f"Bending stiffness: {D:.1f} eV")
print(f"Shear modulus: {G_Nm:.1f} N/m = {G:.1f} eV/nm^2")
print(f"Adhesion: {Gamma_Jm2:.2f} J/m^2 = {Gamma:.3f} eV/nm^2")
print(f"Stacking corrugation: {corrugation_cell:.3f} eV per cell")
print(f"Cell area: {cell_area:.5f} nm^2; amplitude E1: {E1:.4f} eV/nm^2")
print(f"Flap width: {W:.1f} nm; temperature: {temperature:.0f} K")
print("Flap equals flat layer by translation (MoS2):")
print(f"  zigzag {parallel_zz}, armchair {parallel_ac}")
print("Same after a half-turn in the plane (MoS2):")
print(f"  zigzag {anti_zz}, armchair {anti_ac}")
print(f"Identical sublattices, translation: zigzag {same_zz}, armchair {same_ac}")
print(f"Janus layer, armchair, translation: {janus_ac}")
print(f"Crease angles that reverse the triangle: {reversed_at} degrees")
print(f"Crease angles that keep the triangle: {kept_at} degrees")
print("Crease angle (degrees), T ratio (real, imaginary), squared response ratio:")
for degrees, ratio, response in table:
    print(f"  {degrees:3d}  {ratio.real + 0.0:+.3f}  {ratio.imag + 0.0:+.3f}"
          f"  {response:.3f}")
print(f"Zigzag fold, closest miss of 2H registry in scan: {miss_2H:.5f} nm")
print(f"Armchair fold, closest miss of 3R registry: {miss_3R:.5f} nm")
print(f"Glide a/(2 sqrt 3): {glide:.5f} nm")
print(f"Miss of 3R registry after glide, in scan: {after_glide:.5f} nm")
print(f"Loop arc length: {L:.2f} nm")
print(f"Contact curvature: {contact_curvature:.4f} 1/nm")
print(f"Peeling value sqrt(Gamma/D): {np.sqrt(Gamma / D):.4f} 1/nm")
print(f"Largest curvature: {max_curvature:.3f} 1/nm")
print(f"Bending strain at S planes: {100 * h * max_curvature:.1f} percent")
print(f"Saddle energy above 3R: {saddle_excess:.4f} eV/nm^2")
print(f"Aligned (Mo on Mo) energy above 3R: {top_excess:.4f} eV/nm^2")
print(f"Threshold flap width for glide: {W_threshold:.3f} nm")
print(f"Glide at 0.95 and 1.05 of threshold: {below:.4f}, {above:.4f} nm")
print(f"Shear cost of full glide: {shear_cost:.4f} eV per nm of crease")
print(f"Stacking gain of full glide: {W * saddle_excess:.3f} eV per nm of crease")
print(f"Loop shear strain for full glide: {100 * shear_strain:.2f} percent")
print(f"Remaining misfit across crease, rigid flaps: {x_misfit:.6f} nm")
print(f"Remaining misfit along crease, rigid flaps: {y_misfit:.6f} nm")
print(f"Thermal energy: {kT:.4f} eV")
print(f"Stacking part of saddle barrier, rigid {W:.0f} nm square flap: {saddle_excess * W**2:.1f} eV")
print(f"Twist for 1 degree crease error: {np.degrees(twist):.3f} degrees")
print(f"Moire period for that twist: {moire:.2f} nm")
print("all assertions hold")
```

Running it gives:

```
Lattice constant a: 0.316 nm; Mo-S in-plane distance: 0.1824 nm
S plane height: 0.156 nm; layer gap: 0.615 nm
Bending stiffness: 10.0 eV
Shear modulus: 50.0 N/m = 312.1 eV/nm^2
Adhesion: 0.30 J/m^2 = 1.872 eV/nm^2
Stacking corrugation: 0.060 eV per cell
Cell area: 0.08648 nm^2; amplitude E1: 0.1542 eV/nm^2
Flap width: 50.0 nm; temperature: 300 K
Flap equals flat layer by translation (MoS2):
  zigzag False, armchair True
Same after a half-turn in the plane (MoS2):
  zigzag True, armchair False
Identical sublattices, translation: zigzag True, armchair True
Janus layer, armchair, translation: False
Crease angles that reverse the triangle: [0, 60, 120] degrees
Crease angles that keep the triangle: [30, 90, 150] degrees
Crease angle (degrees), T ratio (real, imaginary), squared response ratio:
    0  -1.000  +0.000  0.000
   10  -0.500  -0.866  1.000
   15  +0.000  -1.000  2.000
   20  +0.500  -0.866  3.000
   30  +1.000  -0.000  4.000
Zigzag fold, closest miss of 2H registry in scan: 0.00005 nm
Armchair fold, closest miss of 3R registry: 0.09122 nm
Glide a/(2 sqrt 3): 0.09122 nm
Miss of 3R registry after glide, in scan: 0.00004 nm
Loop arc length: 12.52 nm
Contact curvature: 0.4333 1/nm
Peeling value sqrt(Gamma/D): 0.4327 1/nm
Largest curvature: 0.807 1/nm
Bending strain at S planes: 12.6 percent
Saddle energy above 3R: 0.0771 eV/nm^2
Aligned (Mo on Mo) energy above 3R: 0.6938 eV/nm^2
Threshold flap width for glide: 0.613 nm
Glide at 0.95 and 1.05 of threshold: 0.0000, 0.0177 nm
Shear cost of full glide: 0.1037 eV per nm of crease
Stacking gain of full glide: 3.855 eV per nm of crease
Loop shear strain for full glide: 0.73 percent
Remaining misfit across crease, rigid flaps: 0.000303 nm
Remaining misfit along crease, rigid flaps: 0.000745 nm
Thermal energy: 0.0259 eV
Stacking part of saddle barrier, rigid 50 nm square flap: 192.7 eV
Twist for 1 degree crease error: 2.000 degrees
Moire period for that twist: 9.05 nm
all assertions hold
```
